\section*{Choosing an implicit integrator for defect photoionization and recapture}

\section{What a poor setting does}

A nearly depleted oxide film has been illuminated for $10^4$ s. The light is switched off and the defect occupations are advanced by one step of 5 s. Explicit Euler returns $-1.09\times10^{-3}$ for the fraction of singly ionized defects. The trapezoidal rule, although implicit, returns $-3.9\times10^{-5}$. Neither number can be a fraction of defects.

Setting the negative value to zero does not cure the fault. If the explicit result is raised to zero and the difference is taken from the neutral fraction, the defect count stays right, but the positive charge density rises by $1.09\times10^{-3}N$, where $N$ is the defect density. For the film below this is $1.09\times10^{21}\ \mathrm{m^{-3}}$, about 40\% of its free-electron density before the step.

When a program that supplies defect levels also propagates their occupations, the settings at issue are the time integrator and its local tolerance. Backward Euler, solved together with charge balance, removes the fault at every step size. The tolerance then has one task left, which is accuracy.

\section{The model and its conserved quantities}

Each defect is neutral, singly ionized or doubly ionized, with fractions $p_0,p_1,p_2$. Light ionizes the first two states at rates $g_0,g_1$. Free electrons of density $n$ are recaptured by the singly and doubly ionized states at rates $c_1n$ and $c_2n$. All four coefficients are nonnegative and constant during a step. The rate equations are
\begin{align}
\dot p_0&=-g_0p_0+c_1np_1,\nonumber\\
\dot p_1&=g_0p_0-(g_1+c_1n)p_1+c_2np_2,\label{eq:rates}\\
\dot p_2&=g_1p_1-c_2np_2.\nonumber
\end{align}
Their sum is zero, so $p_0+p_1+p_2=1$ is preserved. Let $z=p_1+2p_2$ be the mean number of electrons released per defect. Equations (\ref{eq:rates}) give
\begin{equation}
\dot z=g_0p_0+g_1p_1-c_1np_1-c_2np_2 .
\end{equation}
Each released electron enters the free population and each captured one leaves it, so $\dot n=N\dot z$. Hence
\begin{equation}
q=n-Nz \label{eq:charge}
\end{equation}
is constant. Fixed donors and the gate charge set its value. A negative $q$ means that the gate demands net positive defect charge: since $n\ge0$, at least $z\ge -q/N$ must then remain, even in the dark.

Constant $q$ means a fixed gate charge, not a fixed gate voltage. In a contacted film at fixed gate voltage, the potential of nondegenerate electrons shifts by $(k_{\rm B}T/e)\ln(n/n_0)$, where $n_0$ is the initial density. Then $q$ drifts by $-B\ln(n/n_0)$ with $B=C_{\rm ox}k_{\rm B}T/(e^2d)$, where $C_{\rm ox}$ is the gate capacitance per area and $d$ the film thickness. This drift is negligible only for $B\ll n$. For 100 nm of SiO$_2$ and $d=30$ nm, $B=1.9\times10^{21}\ \mathrm{m^{-3}}$, and the density reached after $10^4$ s in the example below would be $1.6\times10^{21}$ instead of $2.7\times10^{21}\ \mathrm{m^{-3}}$. The numbers below hold for fixed gate charge.

The film is treated as uniform. Free holes, interface trapping, transport and thermal emission are left out. Thermal emission from the same states would add nonnegative constants to $g_0$ and $g_1$ and leave the proof unchanged.

\section{Why backward Euler keeps the bounds}

Primes denote values at the end of a step $h>0$. Backward Euler evaluates all rates there. With
\begin{equation}
a_0=hg_0,\quad a_1=hg_1,\quad b_1=hc_1n',\quad b_2=hc_2n',
\end{equation}
it reads $Mp'=p$, where
\begin{equation}
M=\begin{pmatrix}1+a_0&-b_1&0\\-a_0&1+a_1+b_1&-b_2\\0&-a_1&1+b_2\end{pmatrix}.
\end{equation}
First take $n'\ge0$ as given. The first diagonal cofactor is
\begin{equation}
(1+a_1+b_1)(1+b_2)-a_1b_2=1+a_1+b_2+b_1(1+b_2),
\end{equation}
because the products $a_1b_2$ cancel. Expanding the determinant along the first row gives
\begin{align}
D&=(1+a_0)\,[1+a_1+b_2+b_1(1+b_2)]-a_0b_1(1+b_2)\nonumber\\
&=(1+a_0)(1+a_1+b_2)+b_1(1+b_2)>0. \label{eq:D}
\end{align}
The last diagonal cofactor is $(1+a_0)(1+a_1+b_1)-a_0b_1=(1+a_0)(1+a_1)+b_1$. The remaining cofactors are single products, and $M^{-1}=G/D$ with
\begin{equation}
G=\begin{pmatrix}
1+a_1+b_2+b_1(1+b_2)&b_1(1+b_2)&b_1b_2\\
a_0(1+b_2)&(1+a_0)(1+b_2)&(1+a_0)b_2\\
a_0a_1&(1+a_0)a_1&(1+a_0)(1+a_1)+b_1
\end{pmatrix}. \label{eq:G}
\end{equation}
No entry is negative, so $p\ge0$ implies $p'\ge0$. Each column of $M$ sums to one, that is, $\mathbf 1^TM=\mathbf 1^T$. Multiplication by $M^{-1}$ from the right gives $\mathbf 1^TM^{-1}=\mathbf 1^T$, so $p'$ has the same sum as $p$. Nonnegative fractions with sum one cannot exceed one.

Equation (\ref{eq:G}) should also be used for the computation. It contains no subtraction, so rounding cannot turn a small positive fraction into a negative one.

Two limits show what the step does. For $h\to0$, $G/D$ tends to the identity. For $h\to\infty$ at fixed $n'>0$ and positive coefficients, the terms of second order in $h$ dominate and
\begin{equation}
p_0':p_1':p_2'\to c_1c_2n'^2:g_0c_2n':g_0g_1 .
\end{equation}
These are the stationary ratios of (\ref{eq:rates}) at density $n'$. A large step therefore damps fast motion toward balance instead of overshooting it.

\section{Finding the electron density}

The density $n'$ is itself unknown. For a trial density $n$, let $p'(n)$ solve the linear step and let $z(n)=p_1'+2p_2'$. Charge balance requires
\begin{equation}
F(n)=n-q-Nz(n)=0. \label{eq:F}
\end{equation}

\subsection{There is at most one root}

Differentiating $M(n)p'(n)=p$ gives
\begin{equation}
M\frac{dp'}{dn}=h\begin{pmatrix}c_1p_1'\\-c_1p_1'+c_2p_2'\\-c_2p_2'\end{pmatrix}.
\end{equation}
Define $u$ by $M^Tu=(0,1,2)^T$, so that $dz/dn$ is the product of $u^T$ with the right-hand side. With $d_1=u_1-u_0$ and $d_2=u_2-u_1$,
\begin{equation}
\frac{dz}{dn}=-h(c_1p_1'd_1+c_2p_2'd_2). \label{eq:dz}
\end{equation}
The three equations for $u$ can be written as
\begin{align}
u_0-a_0d_1&=0,\nonumber\\
u_1+b_1d_1-a_1d_2&=1,\\
u_2+b_2d_2&=2.\nonumber
\end{align}
Subtracting the first from the second, and the second from the third, leaves
\begin{align}
(1+a_0+b_1)d_1-a_1d_2&=1,\nonumber\\
-b_1d_1+(1+a_1+b_2)d_2&=1.
\end{align}
The determinant is $(1+a_0+b_1)(1+a_1+b_2)-a_1b_1$, which expands to the $D$ of (\ref{eq:D}). Cramer's rule gives
\begin{equation}
d_1=\frac{1+2a_1+b_2}{D},\qquad d_2=\frac{1+a_0+2b_1}{D}.
\end{equation}
Both are positive. From (\ref{eq:F}) and (\ref{eq:dz}),
\begin{equation}
F'(n)=1+Nh(c_1p_1'd_1+c_2p_2'd_2)\ge1. \label{eq:slope}
\end{equation}
Physically, more free electrons mean more recapture and therefore less positive defect charge. The electron term $n$ and the defect term $-Nz$ thus both raise $F$.

\subsection{A root exists in a known interval}

At $n=0$ the implicit step contains no capture. Therefore $z(0)-z_{\rm old}=h(g_0p_0'+g_1p_1')\ge0$, and
\begin{equation}
F(0)=-q-Nz(0)\le-q-Nz_{\rm old}=-n_{\rm old}\le0 .
\end{equation}
At the other end, $z\le2$ gives $F(q+2N)=N(2-z)\ge0$. This end is not negative, because $q+2N\ge q+Nz_{\rm old}=n_{\rm old}\ge0$. The continuous function $F$ thus has one root in $[0,q+2N]$, and by (\ref{eq:slope}) there is no other nonnegative root.

\subsection{The iteration}

\begin{enumerate}
\item Start from the old density, with bracket $[0,q+2N]$.
\item Compute $p'$ from (\ref{eq:G}), then $F$ and $F'$.
\item Stop when $|F|$ is a small multiple of the rounding error of $n+|q|+Nz$. This residual is the charge error of the step.
\item Otherwise replace the upper end by $n$ if $F>0$, or the lower end if $F<0$.
\item Try $n-F/F'$. If it falls outside the bracket, take the midpoint instead.
\end{enumerate}

The linear solution was tested symbolically and the slope against a finite difference. The full step was tested on 2000 random cases with coefficients spread over many decades, 1817 of them with negative $q$. No fraction or density was negative. The largest error in the defect sum was $4.4\times10^{-16}$, and the largest charge error, relative to $N+n$, was $3.9\times10^{-14}$.

\section{What the tolerance controls}

Let $y$ stand for the state and $\dot y=f(y)$. When $h$ resolves the motion, one backward Euler step gives
\begin{equation}
y+hf(y')=y+h\dot y+h^2\ddot y+O(h^3),
\end{equation}
whereas the true solution has $h^2\ddot y/2$ as its second-order term. The local error is thus $h^2\ddot y/2$ to leading order. Two steps of $h/2$ have the error $2(h/2)^2\ddot y/2=h^2\ddot y/4$. The difference between the two results is also $h^2\ddot y/4$, so it estimates the error of the finer one.

The controller accepts the finer result when this difference, relative to each fraction and to $n$, is below the tolerance $\tau$. A small absolute floor prevents a fraction near zero from dictating the step. The accepted state consists of backward Euler steps and inherits their bounds.

Because the difference scales as $h^2$, the step scales as $\tau^{1/2}$. The accumulated error is of first order in $h$, so it too scales as $\tau^{1/2}$: a hundredfold smaller tolerance should reduce it about tenfold.

Extrapolating to ``twice the fine result minus the coarse one'' would cancel the leading error, but it can destroy positivity. For the decay $\dot y=-ky$ with $x=kh$, it multiplies $y$ by
\begin{equation}
\frac{2}{(1+x/2)^2}-\frac1{1+x}.
\end{equation}
This is negative when $2(1+x)<(1+x/2)^2$, or $x^2-4x-4>0$, which means $x>2+2\sqrt2$. Extrapolation should stay off when bounds must hold at every step size.

\section{A film under light}

The example uses round model parameters: $N=10^{24}\ \mathrm{m^{-3}}$, $q=10^{20}\ \mathrm{m^{-3}}$, $T=300$ K, and light of intensity $I=1\ \mathrm{W\,m^{-2}}$ and wavelength $\lambda=450$ nm. All defects start neutral. The photon flux is $\Phi=I\lambda/(h_{\rm P}c)=2.265\times10^{18}\ \mathrm{m^{-2}s^{-1}}$, where $h_{\rm P}$ is Planck's constant and $c$ the speed of light. Cross sections of $10^{-22}$ and $10^{-21}\ \mathrm{m^2}$ give
\begin{equation}
g_0=2.265\times10^{-4}\ \mathrm{s^{-1}},\qquad g_1=2.265\times10^{-3}\ \mathrm{s^{-1}}.
\end{equation}
Capture is thermally activated, $c_i=c_\infty\exp(-E_i/k_{\rm B}T)$, with $c_\infty=10^{-14}\ \mathrm{m^3s^{-1}}$, $E_1=0.40$ eV and $E_2=0.70$ eV. Thus $c_1=1.907\times10^{-21}$ and $c_2=1.740\times10^{-26}\ \mathrm{m^3s^{-1}}$.

After $10^4$ s, the run with $\tau=10^{-5}$ gives $p_1=4.377\times10^{-5}$ and $p_2=1.283\times10^{-3}$; the converged values are $4.375\times10^{-5}$ and $1.284\times10^{-3}$, so the last digit carries integration error. Charge balance gives
\begin{align}
n&=10^{20}+10^{24}(4.377\times10^{-5}+2\times1.283\times10^{-3})\nonumber\\
&\simeq2.71\times10^{21}\ \mathrm{m^{-3}}=2.71\times10^{15}\ \mathrm{cm^{-3}} .
\end{align}

\subsection{Where the stiffness comes from}

Put $p_0=1-p_1-p_2$ and $n=q+N(p_1+2p_2)$ into the equation for $\dot p_1$. Its derivative with respect to $p_1$ is
\begin{equation}
-\left[g_0+g_1+c_1(n+Np_1)-c_2Np_2\right]\simeq-5.25\ \mathrm{s^{-1}} .
\end{equation}
Most of it is $c_1n=5.17\ \mathrm{s^{-1}}$. The two relaxation rates of the linearized equations are $5.25$ and $1.63\times10^{-4}\ \mathrm{s^{-1}}$, a ratio of $3.2\times10^4$.

On the slow scale $\dot p_1$ is negligible beside the separate gain and loss terms, so
\begin{equation}
p_1\simeq\frac{g_0p_0+c_2np_2}{g_1+c_1n}. \label{eq:quasi}
\end{equation}
At the end of illumination this agrees with the integrated value to the printed digits. It also explains why $p_1$ falls while the light stays on. Between 100 s and $10^4$ s, $n$ grows by a factor 5.7. The numerator is close to $g_0$ and the denominator to $c_1n$, so $p_1$ falls by the same factor, from $2.51\times10^{-4}$ to $4.38\times10^{-5}$.

\subsection{The failed dark step}

With the light off, explicit Euler gives $p_1'=(1-hc_1n)p_1+hc_2np_2$. For $h=5$ s, $hc_1n=25.8$. The first term is $-24.8\times4.377\times10^{-5}=-1.09\times10^{-3}$, and resupply from $p_2$ adds only $3\times10^{-7}$. Without resupply, positivity would require $h\le1/(c_1n)=0.19$ s.

The trapezoidal rule is an explicit half step followed by an implicit one. The first half multiplies $p_1$ by about $1-12.9=-11.9$. The second divides it by about 13.5, which shrinks the value but cannot restore its sign. Backward Euler gives $+1.67\times10^{-6}$. This is admissible but not accurate: the exact value after 5 s is $1.2\times10^{-8}$, about 140 times smaller.

\subsection{Accuracy}

An independent high-order stiff solver provides the reference for the same model. At $10^4$ s, the relative error of $n$ is $5.5\times10^{-3}$ for $\tau=10^{-3}$ and $6.1\times10^{-4}$ for $\tau=10^{-5}$. The factor of 9 is close to the predicted 10. The accepted steps, counted with restarts from a short step at 1 s and 100 s, increase from 118 to 776, a factor of 6.6 rather than 10. The square-root law for the step size thus holds only approximately over the whole run.

At fixed step size, halving $h$ from 0.1 to 0.05 s reduces the summed relative error of $p_1$ and $p_2$ at 100 s by a factor 1.90, consistent with first order. A single step of $10^4$ s from the neutral state remains admissible but gives only 76\% of the reference density. Admissible fractions are therefore no evidence of a sufficiently small step.

\section{Bias switches and dark recovery}

An abrupt change of gate charge alters $q$ and $n$ by the same amount and leaves the fractions unchanged. It should be applied between steps. If it would make $n$ negative, the film cannot supply the requested electrons, and the existence proof no longer applies.

In the dark, capture by the singly ionized state is fast here, since $c_2/c_1=9\times10^{-6}$. Each $2\to1$ capture is soon followed by $1\to0$. Neglecting $p_1$ gives $n=q+2Np_2$ and
\begin{equation}
\dot p_2=-c_2p_2(q+2Np_2).
\end{equation}
For $y=1/p_2$ this becomes the linear equation $\dot y=c_2(qy+2N)$. With $p_2(0)=x$ and $q>0$,
\begin{equation}
y+\frac{2N}{q}=\left(\frac1x+\frac{2N}{q}\right)e^{c_2qt}.
\end{equation}
Writing $E=e^{-c_2qt}$ and inverting,
\begin{equation}
p_2(t)=\frac{qxE}{q+2Nx(1-E)} . \label{eq:dark}
\end{equation}
For $q\to0$, $1-E\to c_2qt$ and the decay becomes hyperbolic, $p_2=x/(1+2Nc_2xt)$. For $q\gg2Nx$ it is exponential with rate $c_2q$.

At unchanged gate charge, 95.6\% of the doubly ionized defects remain after 1000 s. If added gate electrons raise $q$ to $10^{23}\ \mathrm{m^{-3}}$, then $c_2qt=1.74$ and only 17\% remain. In this uniform model the gate speeds recovery by supplying electrons for the slow capture. In a film thicker than the screening length (about 12 nm at $n=10^{23}\ \mathrm{m^{-3}}$ for a relative permittivity of 10), the added electrons gather near the gated interface, and defects farther away benefit less. In this second case the integrated $p_2$ is 0.3\% above (\ref{eq:dark}). The sign is the expected one: backward Euler multiplies a decaying quantity by $1/(1+kh)$, which exceeds $e^{-kh}$.

\section{Guidance for the setting}

\begin{itemize}
\item Choose backward Euler with charge balance solved inside the step. Freezing $n$ at its old value keeps the fractions bounded but does not enforce (\ref{eq:charge}) with that same $n$.
\item Set the tolerance by the accuracy wanted in $n$, and repeat the run with $\tau$ reduced a hundredfold. In the first-order regime the change is about nine tenths of the original error, provided the absolute floor does not take over the control. In the example, going from $\tau=10^{-5}$ to $10^{-7}$ reduces the error of $n$ only 3.9-fold with a floor of $10^{-9}$, but tenfold with a floor of $10^{-13}$.
\item The allowed difference is the absolute floor plus $\tau$ times the fraction. Place the floor below $\tau$ times the smallest fraction of interest, or it will loosen the control of that fraction. In the example the floor is $10^{-9}$, which at $\tau=10^{-5}$ already exceeds $\tau p_1\simeq4\times10^{-10}$ at the end of illumination. Here $p_1$ is small, yet it carries the whole path to double ionization.
\item Restart with a short step after a light or bias switch if the fast transient matters. If it does not, a longer step damps it without leaving the bounds, but the step must still be short enough to resolve the slower changes in $n$ and $p_2$.
\item Recheck the proof if the model changes. Capture coefficients that depend on $n$ can spoil the monotonic slope, and transport replaces the single density by coupled local ones.
\end{itemize}

The numerical output below gives the remaining intermediate values.

\section*{Table of computed values}
\begin{verbatim}
Defect density N = 1.000e+24 m^-3; q under light = 1.000e+20 m^-3
Intensity = 1.00 W/m^2; wavelength = 4.500e-07 m
Temperature = 300.0 K; photon flux = 2.2654e+18 m^-2 s^-1
Cross sections: sigma0 = 1.00e-22, sigma1 = 1.00e-21 m^2
Capture prefactor = 1.00e-14 m^3/s
Capture barriers: first 0.40, second 0.70 eV
Photoionization rates: g0 = 2.2654e-04, g1 = 2.2654e-03 s^-1
Capture coefficients: c1 = 1.9068e-21, c2 = 1.7399e-26 m^3/s
Random steps tested = 2000; with negative q = 1817
Largest defect-sum error = 4.44e-16 (dimensionless)
Largest scaled charge error = 3.91e-14 (dimensionless)
Smallest occupation in random steps = 1.77e-15 (dimensionless)
Local tolerance 1e-03: steps = 118, final n error = 5.52e-03
Light 1 s: p1 = 1.8257e-04, p2 = 2.2713e-07, n = 2.8303e+20 m^-3
  reference n = 2.8318e+20 m^-3; relative error = 5.21e-04
Light 100 s: p1 = 2.5083e-04, p2 = 6.1158e-05, n = 4.7314e+20 m^-3
  reference n = 4.7320e+20 m^-3; relative error = 1.23e-04
Light 10000 s: p1 = 4.3773e-05, p2 = 1.2832e-03, n = 2.7101e+21 m^-3
  reference n = 2.7117e+21 m^-3; relative error = 6.09e-04
Local tolerance 1e-05: steps = 776, final n error = 6.09e-04
Final electron density under light = 2.7101e+15 cm^-3
Defect-sum drift after light = 5.66e-15 (dimensionless)
Quasi-stationary p1 after light = 4.3773e-05 (dimensionless)
Relaxation rates: fast 5.2533e+00, slow 1.6314e-04 s^-1
Stiffness ratio = 3.220e+04 (dimensionless)
Fixed steps 0.1 and 0.05 s: errors 6.415e-05, 3.369e-05
Error ratio on halving the step = 1.9041 (dimensionless)
One 10000 s step: p1 = 5.7357e-05, p2 = 9.5549e-04
  n = 2.0683e+21 m^-3; ratio to reference = 0.7627
Dark step = 5.0 s: explicit Euler p1 = -1.0869e-03
  trapezoidal p1 = -3.8557e-05; backward Euler p1 = 1.6675e-06
Dark 1000 s, unchanged bias: q = 1.000e+20 m^-3, steps = 234
  n at start = 2.7101e+21, at end = 2.5527e+21 m^-3
  p2 = 1.2263e-03, closed form = 1.2262e-03; left = 0.9557
Dark 1000 s, added gate electrons: q = 1.000e+23 m^-3, steps = 505
  n at start = 1.0261e+23, at end = 1.0044e+23 m^-3
  p2 = 2.2119e-04, closed form = 2.2058e-04; left = 0.1724
\end{verbatim}
